# Harmonic Face Coefficients in the Periodic Cell Problem for Effective Diffusivity: test program

```python
"""Effective diffusivity of a periodic medium by finite volumes.
Result under test: with interfaces on cell faces, harmonic face coefficients give
the diffusivity across a laminate, 1/mean(1/D), exactly on every grid; arithmetic
ones lose about one cell of slow material per slow layer at high contrast.
D: cell diffusivities; widths: cell widths per axis; G: face conductances;
w: periodic corrector; D_eff: mean flux per unit mean gradient (sign reversed).
The second part treats fast grain boundaries (width delta, diffusivity D_b)
around grains (period d, diffusivity D_g)."""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.special import i0


def cell_volumes(widths):
    volume = np.array(1.0)
    for h in widths:
        volume = np.multiply.outer(volume, h)
    return volume


def network(D, widths, rule, phase_angle=0.0):
    """Difference matrix, conductance, centre distance and axis of all faces."""
    index = np.arange(D.size).reshape(D.shape)
    volume = cell_volumes(widths)
    left, right, G, gaps, axes, wraps = [], [], [], [], [], []
    for a in range(D.ndim):
        shape = [-1 if b == a else 1 for b in range(D.ndim)]
        h = widths[a].reshape(shape) * np.ones(D.shape)
        h_next, D_next = np.roll(h, -1, a), np.roll(D, -1, a)
        gap = (h + h_next) / 2
        if rule == "harmonic":
            D_face = gap / (h / (2 * D) + h_next / (2 * D_next))
        else:
            D_face = (D + D_next) / 2
        neighbour = np.roll(index, -1, a)
        left.append(index.ravel())
        right.append(neighbour.ravel())
        G.append((D_face * volume / h / gap).ravel())
        gaps.append(gap.ravel())
        axes.append(np.full(D.size, a))
        wraps.append((neighbour <= index).ravel())
    left, right, G, gaps, axes, wraps = map(
        np.concatenate, (left, right, G, gaps, axes, wraps))
    ahead = np.ones(len(G))
    if phase_angle:
        ahead = np.exp(1j * phase_angle * (wraps & (axes == 0)))
    face = np.arange(len(G))
    B = csr_matrix((np.concatenate([-np.ones(len(G)), ahead]),
                    (np.concatenate([face, face]), np.concatenate([left, right]))),
                   shape=(len(G), D.size))
    return B, G, gaps, axes


def solve_cell(D, widths, rule="harmonic", direction=0):
    """One column of the D_eff tensor, and the energy form of its diagonal."""
    B, G, gaps, axes = network(D, widths, rule)
    drive = np.where(axes == direction, gaps, 0.0)
    K = (B.T @ diags(G) @ B).tocsc()
    rhs = -(B.T @ (G * drive))
    w = np.zeros(D.size)
    w[1:] = spsolve(K[1:, 1:], rhs[1:])
    jump = B @ w + drive
    total = cell_volumes(widths).sum()
    column = np.array([np.sum((G * jump * gaps)[axes == a]) / total
                       for a in range(D.ndim)])
    return column, np.sum(G * jump**2) / total


def d_eff(D, widths, rule="harmonic", direction=0):
    return solve_cell(D, widths, rule, direction)[0][direction]


def even(n):
    return np.full(n, 1.0 / n)


rng = np.random.default_rng(4)

# ---------- laminate: uneven grid, random layers ----------
h_random = rng.uniform(0.2, 1.0, 15)
h_random /= h_random.sum()
D_random = 10.0 ** rng.uniform(-3, 1, 15)
assert np.isclose(d_eff(D_random, [h_random]), 1 / np.sum(h_random / D_random), rtol=1e-9)

# ---------- two-layer laminate ----------
fast, slow, f_slow = 1.0, 1e-3, 0.125
exact_normal = 1 / (f_slow / slow + (1 - f_slow) / fast)
exact_parallel = f_slow * slow + (1 - f_slow) * fast
print("LAMINATE, diffusivities in units of the fast layer")
print(f"slow D = {slow:.3f}, slow fraction = {f_slow:.3f}")
print(f"exact D_eff normal = {exact_normal:.6f}, parallel = {exact_parallel:.6f}")


def bloch_condition(rate, kL):
    q1, q2 = np.sqrt(rate / fast), np.sqrt(rate / slow)
    a, b = q1 * (1 - f_slow), q2 * f_slow
    z = fast * q1 / (slow * q2)
    return np.cos(a) * np.cos(b) - 0.5 * (z + 1 / z) * np.sin(a) * np.sin(b) - np.cos(kL)


kL = 0.02
guess = exact_normal * kL**2
rate = brentq(bloch_condition, 0.5 * guess, 2 * guess, args=(kL,), xtol=1e-16)
assert abs(rate / guess - 1) < 1e-3
print(f"grid-free decay rate/k^2 at kL = {kL}: {rate / kL**2:.6f}")

arith_error = {}
print("N cells, slow cells, harmonic, arithmetic, arithmetic/exact")
for N in (8, 16, 32, 64, 128, 256):
    n_slow = int(N * f_slow)
    D = np.full(N, fast)
    D[:n_slow] = slow
    harm, arith = d_eff(D, [even(N)]), d_eff(D, [even(N)], "arithmetic")
    lost = (fast - slow)**2 / (N * fast * slow * (fast + slow))
    assert np.isclose(harm, exact_normal, rtol=1e-8)
    assert np.isclose(1 / arith, 1 / exact_normal - lost, rtol=1e-8)
    if n_slow > 1:
        assert abs(arith / exact_normal / (n_slow / (n_slow - 1)) - 1) < 0.02
    arith_error[N] = arith - exact_normal
    print(f"{N:4d} {n_slow:3d} {harm:.6f} {arith:.6f} {arith / exact_normal:.3f}")
sharp_order = np.log2(arith_error[128] / arith_error[256])
assert 0.9 < sharp_order < 1.2

D_2d = np.full((8, 4), fast)
D_2d[0] = slow
for rule in ("harmonic", "arithmetic"):
    assert np.isclose(d_eff(D_2d, [even(8), even(4)], rule, 1), exact_parallel, rtol=1e-9)

# ---------- smooth coefficient: D = exp(sin 2 pi x) ----------
smooth_error = []
for N in (32, 64):
    x = (np.arange(N) + 0.5) / N
    D = np.exp(np.sin(2 * np.pi * x))
    smooth_error.append(abs(d_eff(D, [even(N)], "arithmetic") - 1 / i0(1.0)))
    assert abs(d_eff(D, [even(N)]) - 1 / i0(1.0)) < 1e-9
smooth_order = np.log2(smooth_error[0] / smooth_error[1])
assert 1.9 < smooth_order < 2.1
print(f"arithmetic order: sharp {sharp_order:.2f}, smooth {smooth_order:.2f}")

# ---------- interface inside a cell ----------
print("interface inside a cell: N, centre-sampled/exact, cut-cell/exact")
sampled_errors = []
for N in (9, 90):
    edge = np.arange(N) / N
    D_sampled = np.where(edge + 0.5 / N < f_slow, slow, fast)
    part = np.clip(f_slow - edge, 0, 1 / N) * N
    D_cut = 1 / (part / slow + (1 - part) / fast)
    sampled, cut = d_eff(D_sampled, [even(N)]), d_eff(D_cut, [even(N)])
    assert np.isclose(cut, exact_normal, rtol=1e-8)
    sampled_errors.append(abs(sampled / exact_normal - 1))
    print(f"{N:4d} {sampled / exact_normal:.4f} {cut / exact_normal:.4f}")
    if N == 9:
        cut_parallel = d_eff(np.repeat(D_cut[:, None], 2, 1), [even(N), even(2)], direction=1)
assert sampled_errors[0] > 0.05 and sampled_errors[1] < sampled_errors[0]
assert cut_parallel < 0.95 * exact_parallel
print(f"same cut cell (N = 9), parallel flux: {cut_parallel:.4f}")

# ---------- random two-dimensional cells ----------
for trial in range(10):
    D = np.exp(1.5 * rng.standard_normal((8, 8)))
    grid = [even(8), even(8)]
    col_x, energy = solve_cell(D, grid)
    col_y, _ = solve_cell(D, grid, direction=1)
    assert np.isclose(col_x[0], energy, rtol=1e-9)
    assert np.isclose(col_x[1], col_y[0], atol=1e-9)
    assert 1 / np.mean(1 / D) < col_x[0] < np.mean(D)
    assert d_eff(D, grid, "arithmetic") >= col_x[0]

# ---------- checkerboard ----------
low, high = 1.0, 4.0
exact_board = np.sqrt(low * high)
print(f"CHECKERBOARD D = {low:.0f} and {high:.0f}, exact {exact_board:.4f}")
print("N per side, harmonic, arithmetic")
board_errors = []
for N in (8, 16, 32, 64):
    half = np.arange(N) < N // 2
    D = np.where(half[:, None] ^ half[None, :], high, low)
    harm = d_eff(D, [even(N), even(N)])
    arith = d_eff(D, [even(N), even(N)], "arithmetic")
    board_errors.append(abs(harm - exact_board))
    print(f"{N:4d} {harm:.4f} {arith:.4f}")
board_errors = np.array(board_errors)
assert np.all(board_errors[:-1] / board_errors[1:] > 1.7)
assert board_errors[-1] < 0.015 * exact_board
print(f"harmonic order, last doubling: {np.log2(board_errors[-2] / board_errors[-1]):.2f}")

# ---------- grain-boundary network, rough copper-like values ----------
T, D_g, D_b = 1100.0, 1e-14, 3e-10          # K, m2/s, m2/s
delta, d, hours = 0.5e-9, 5e-6, 100.0       # m, m, h
Q_g, Q_b = 2.1, 0.8                         # eV, rough activation energies


def polycrystal(ratio, g, n, dim=2):
    """Scaled by D_g and d: one boundary cell and n grain cells per axis."""
    h = np.concatenate([[g], np.full(n, (1 - g) / n)])
    on_boundary = np.any(np.indices((n + 1,) * dim) == 0, axis=0)
    return np.where(on_boundary, ratio, 1.0), [h] * dim


def bounds(D, widths):
    """Isolated columns (lower) and perfectly mixed slices (upper), unit cell."""
    h = widths[0].reshape([-1] + [1] * (D.ndim - 1))
    area = cell_volumes(widths[1:])
    lower = np.sum(area / np.sum(h / D, axis=0))
    slices = np.sum((area * D).reshape(len(D), -1), axis=1)
    return lower, 1 / np.sum(widths[0] / slices)


ratio, g = D_b / D_g, delta / d
print("POLYCRYSTAL, rough values for copper self-diffusion")
print(f"T = {T:.0f} K, D_g = {D_g:.1e} m2/s, D_b = {D_b:.1e} m2/s")
print(f"delta = {delta * 1e9:.1f} nm, d = {d * 1e6:.1f} um, time = {hours:.0f} h")
print(f"D_b/D_g = {ratio:.0f}, delta/d = {g:.1e}, product = {ratio * g:.3f}")
print("grain cells n, harmonic, arithmetic D_eff (1e-14 m2/s)")
for n in (4, 8, 16):
    D, widths = polycrystal(ratio, g, n)
    harm, arith = d_eff(D, widths), d_eff(D, widths, "arithmetic")
    lower, upper = bounds(D, widths)
    assert lower * (1 - 1e-8) <= harm <= upper * (1 + 1e-8)
    assert abs(harm / (1 + g * ratio) - 1) < 1e-3
    assert abs(arith / harm / (n / (n - 1)) - 1) < 0.02
    print(f"{n:4d} {harm * D_g / 1e-14:.4f} {arith * D_g / 1e-14:.4f}")
columnar = harm
print(f"bounds: {lower * D_g / 1e-14:.5f} to {upper * D_g / 1e-14:.5f} (1e-14 m2/s)")
seconds = hours * constants.hour
length_g = np.sqrt(D_g * seconds)
length_eff = np.sqrt(columnar * D_g * seconds)
assert length_g > 5 * d
print(f"sqrt(D_g t) = {length_g * 1e6:.1f} um = {length_g / d:.1f} d")
print(f"sqrt(D_eff t) = {length_eff * 1e6:.1f} um")

# ---------- size of neglected effects ----------
D, widths = polycrystal(ratio, g, 6, dim=3)
cubic = d_eff(D, widths)
lower, upper = bounds(D, widths)
assert lower * (1 - 1e-8) <= cubic <= upper * (1 + 1e-8)
assert abs(cubic / (1 + 2 * g * ratio) - 1) < 2e-3
print("NEGLECTED EFFECTS, D_eff in 1e-14 m2/s")
print(f"cubic instead of columnar grains: {cubic * D_g / 1e-14:.3f}")
grown = d_eff(*polycrystal(ratio, g / 2, 8))
print(f"columnar grains grown to 2d: {grown * D_g / 1e-14:.3f}")
k_eV = constants.k / constants.e
shift = (1 / T - 1 / (T + 10)) / k_eV
hot_g, hot_b = D_g * np.exp(Q_g * shift), D_b * np.exp(Q_b * shift)
hot = d_eff(*polycrystal(hot_b / hot_g, g, 8)) * hot_g
print(f"10 K hotter (Q = {Q_g} and {Q_b} eV): {hot / 1e-14:.3f}")


def slowest_rate(D, widths, kd):
    """Smallest Bloch decay rate by inverse iteration."""
    B, G, _, _ = network(D, widths, "harmonic", kd)
    K = (B.conj().T @ diags(G) @ B).toarray()
    V = cell_volumes(widths).ravel()
    u = np.ones(D.size, dtype=complex)
    for _ in range(12):
        u = np.linalg.solve(K, V * u)
        u /= np.sqrt(np.sum(V * abs(u)**2))
    return np.sum(G * abs(B @ u)**2)


D, widths = polycrystal(ratio, g, 12)
reference = d_eff(D, widths)
deviation = []
for t_hours in (hours, 1.0):
    kd = d / np.sqrt(reference * D_g * t_hours * constants.hour)
    relative = slowest_rate(D, widths, kd) / (reference * kd**2)
    deviation.append(relative - 1)
    print(f"{t_hours:.0f} h: kd = {kd:.4f}, rate/(D_eff k^2) - 1 = {100 * (relative - 1):.3f} %")
assert abs(deviation[0]) < 2e-3
assert 70 < deviation[1] / deviation[0] < 110

print("no test failed")
```

Output:

```
LAMINATE, diffusivities in units of the fast layer
slow D = 0.001, slow fraction = 0.125
exact D_eff normal = 0.007944, parallel = 0.875125
grid-free decay rate/k^2 at kL = 0.02: 0.007944
N cells, slow cells, harmonic, arithmetic, arithmetic/exact
   8   1 0.007944 0.800320 100.740
  16   2 0.007944 0.015733 1.980
  32   4 0.007944 0.010558 1.329
  64   8 0.007944 0.009066 1.141
 128  16 0.007944 0.008468 1.066
 256  32 0.007944 0.008198 1.032
arithmetic order: sharp 1.05, smooth 2.00
interface inside a cell: N, centre-sampled/exact, cut-cell/exact
   9 1.1239 1.0000
  90 1.0225 1.0000
same cut cell (N = 9), parallel flux: 0.7788
CHECKERBOARD D = 1 and 4, exact 2.0000
N per side, harmonic, arithmetic
   8 1.8800 2.1630
  16 1.9450 2.0996
  32 1.9754 2.0578
  64 1.9891 2.0325
harmonic order, last doubling: 1.17
POLYCRYSTAL, rough values for copper self-diffusion
T = 1100 K, D_g = 1.0e-14 m2/s, D_b = 3.0e-10 m2/s
delta = 0.5 nm, d = 5.0 um, time = 100 h
D_b/D_g = 30000, delta/d = 1.0e-04, product = 3.000
grain cells n, harmonic, arithmetic D_eff (1e-14 m2/s)
   4 4.0000 5.3325
   8 4.0000 4.5709
  16 4.0000 4.2663
bounds: 4.00000 to 4.00030 (1e-14 m2/s)
sqrt(D_g t) = 60.0 um = 12.0 d
sqrt(D_eff t) = 120.0 um
NEGLECTED EFFECTS, D_eff in 1e-14 m2/s
cubic instead of columnar grains: 7.000
columnar grains grown to 2d: 2.500
10 K hotter (Q = 2.1 and 0.8 eV): 4.458
100 h: kd = 0.0417, rate/(D_eff k^2) - 1 = -0.018 %
1 h: kd = 0.4167, rate/(D_eff k^2) - 1 = -1.816 %
no test failed
```
